# The memory window of a transistor with a ferroelectric gate: a program that tests the result

```python
# Result under test: the memory window of a ferroelectric-gate transistor with
# an ideal square P(E) loop and no trapping is at most 2 * E_c * t_F.
# E_c: coercive field, t_F: ferroelectric thickness, P_s: switchable
# polarization, D: displacement (gate to channel), psi: silicon surface potential.
# Bistable domains with one common coercive field are flipped one by one in a
# uniform, averaged field while the gate voltage is swept. The square loop is
# therefore built in, and field variations between domains are left out.
# Units: V, nm, MV/cm, uC/cm2; doping in cm^-3.
import math
import numpy as np
from scipy.constants import epsilon_0, elementary_charge as q, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq

EPS0 = epsilon_0 * 1e8 * 100      # uC/cm2 per MV/cm
NM_FIELD = 0.1                    # volts per (nm * MV/cm)
T = 300.0
V_TH = k_B * T / q
N_I = 1e10                        # rough intrinsic density of silicon
EPS_SI, EPS_IL, EPS_F = 11.7 * EPS0, 3.9 * EPS0, 30.0 * EPS0
E_C, P_S, T_F, T_IL, N_A = 1.0, 20.0, 10.0, 1.0, 1e17
V_FB = 0.0
N_DOMAINS = 10000
V_STEP = 0.005


def silicon_displacement(psi, doping):
    u = np.asarray(psi) / V_TH
    holes = np.expm1(-u) + u
    electrons = (N_I / doping) ** 2 * (np.expm1(u) - u)
    scale = 100 * math.sqrt(2 * 11.7 * epsilon_0 * k_B * T * doping * 1e6)
    return np.sign(u) * scale * np.sqrt(np.maximum(holes + electrons, 0.0))


def threshold_potential(doping):
    return 2 * V_TH * math.log(doping / N_I)


def sweep(path, t_f=T_F, p_s=P_S, t_il=T_IL, doping=N_A, trapped=0.0):
    """Sweep the gate through the turning points in path.
    trapped: fixed sheet charge between ferroelectric and interlayer.
    Returns one array per leg with columns V_G, psi, E, D_silicon."""
    a_f = NM_FIELD * t_f / EPS_F
    a_il = NM_FIELD * t_il / EPS_IL
    psi_table = np.linspace(-0.8, 1.7, 40001)
    drive_table = psi_table + (a_f + a_il) * silicon_displacement(psi_table, doping)
    n_up = N_DOMAINS // 2

    def solve(v_gate, n):
        pol = p_s * (2 * n / N_DOMAINS - 1)
        drive = v_gate - V_FB + a_f * (pol + trapped)
        psi = float(np.interp(drive, drive_table, psi_table))
        d_si = (drive - psi) / (a_f + a_il)
        return psi, (d_si - trapped - pol) / EPS_F, d_si

    legs = []
    for start, stop in zip(path[:-1], path[1:]):
        steps = max(2, int(abs(stop - start) / V_STEP) + 1)
        rows = []
        for v_gate in np.linspace(start, stop, steps):
            psi, field, d_si = solve(v_gate, n_up)
            while field > E_C and n_up < N_DOMAINS:
                n_up += 1
                psi, field, d_si = solve(v_gate, n_up)
            while field < -E_C and n_up > 0:
                n_up -= 1
                psi, field, d_si = solve(v_gate, n_up)
            rows.append((v_gate, psi, field, d_si))
        legs.append(np.array(rows))
    return legs


def crossing(leg, doping=N_A):
    """Gate voltage at which the surface potential passes threshold."""
    v, s = leg[:, 0], leg[:, 1] - threshold_potential(doping)
    hits = np.nonzero(s[:-1] * s[1:] <= 0)[0]
    assert len(hits) > 0, "threshold not crossed"
    i = hits[0]
    return v[i] - s[i] * (v[i + 1] - v[i]) / (s[i + 1] - s[i])


def double_sweep(v_max, v_min, **stack):
    legs = sweep([0.0, v_max, v_min, v_max], **stack)
    doping = stack.get("doping", N_A)
    return crossing(legs[2], doping), crossing(legs[1], doping), legs


# A single domain flip changes the ferroelectric voltage by at most this amount.
flip_voltage = 2 * P_S / N_DOMAINS * NM_FIELD * T_F / EPS_F
TOL = 4 * flip_voltage

# Silicon charge against direct integration of the space-charge density.
for psi_test in (-0.15, 0.3, 0.8, 1.0):
    def density(p):
        return q * 1e6 * (N_A * (-math.expm1(-p / V_TH))
                          + N_I ** 2 / N_A * math.expm1(p / V_TH))
    integral = quad(density, 0.0, psi_test, epsabs=0, epsrel=1e-9)[0]
    d_direct = 100 * math.sqrt(2 * 11.7 * epsilon_0 * integral)
    assert abs(d_direct / abs(silicon_displacement(psi_test, N_A)) - 1) < 1e-6

# Main case: both thresholds and the window.
psi_th = threshold_potential(N_A)
d_th = float(silicon_displacement(psi_th, N_A))
v_il_th = NM_FIELD * T_IL * d_th / EPS_IL
v_mid = V_FB + psi_th + v_il_th
half = NM_FIELD * E_C * T_F
V_WRITE = 4.0
vt_high, vt_low, main_legs = double_sweep(V_WRITE, -V_WRITE)
window = vt_high - vt_low
assert abs(vt_high - (v_mid + half)) < TOL
assert abs(vt_low - (v_mid - half)) < TOL
assert abs(window - 2 * half) < TOL

# Window follows thickness, but not interlayer or doping, as long as the write
# still reaches the displacement that the full window needs.
high, low, _ = double_sweep(5.0, -5.0, t_f=5.0)
window_5nm = high - low
assert abs(window_5nm - half) < TOL
high, low, _ = double_sweep(5.0, -5.0, t_il=0.0)
window_no_il = high - low
assert abs(window_no_il - 2 * half) < TOL
high, low, _ = double_sweep(5.0, -5.0, doping=1e18)
window_doped = high - low
assert abs(window_doped - 2 * half) < TOL

# Weak polarization: the window is set by P_s instead of E_c.
p_weak = 1.0
assert p_weak + d_th < EPS_F * E_C
high, low, _ = double_sweep(V_WRITE, -V_WRITE, p_s=p_weak)
window_weak = high - low
assert abs(window_weak - 2 * p_weak * NM_FIELD * T_F / EPS_F) < TOL

# Arbitrary write history: no threshold leaves the allowed interval.
history = [0, 2.5, -1.5, 3, -2.5, 2, -1.8, 4, -4, 4]
vt_history = np.array([crossing(leg) for leg in sweep(history)])
assert np.all(np.abs(vt_history - v_mid) < half + TOL)
assert np.min(np.abs(vt_history - v_mid)) < 0.5 * half


# Write limited to a largest displacement in the interlayer.
# The silicon carriers follow Boltzmann statistics, so gate voltages and write
# fields at such high surface charge are approximate.
def limited_window(d_max):
    psi_p = brentq(lambda p: float(silicon_displacement(p, N_A)) - d_max, 0.0, 1.6)
    psi_n = brentq(lambda p: float(silicon_displacement(p, N_A)) + d_max, -0.7, 0.0)
    v_il = NM_FIELD * T_IL * d_max / EPS_IL
    v_max = V_FB + psi_p + v_il + half
    v_min = V_FB + psi_n - v_il - half
    up, down, _ = double_sweep(v_max, v_min)
    return up - down, v_max, v_min


def limited_formula(d_max):
    return 2 * NM_FIELD * T_F * (d_max / EPS_F - E_C)


E_BREAK = 10.0                    # rough breakdown field of thin SiO2
d_break = EPS_IL * E_BREAK
d_need = 2 * EPS_F * E_C + d_th
window_break, v_break_max, v_break_min = limited_window(d_break)
assert abs(window_break - limited_formula(d_break)) < TOL
window_90, _, _ = limited_window(0.9 * d_need)
assert abs(window_90 - limited_formula(0.9 * d_need)) < TOL
window_need, v_need, _ = limited_window(d_need)
assert abs(window_need - 2 * half) < TOL


# Trapped charge that compensates the polarization of each state.
def trapped_window(sheet):
    _, down, _ = double_sweep(5.0, -5.0, trapped=-sheet)
    up, _, _ = double_sweep(5.0, -5.0, trapped=+sheet)
    return up - down


q_onset = P_S - EPS_F * E_C - d_th
window_trap80 = trapped_window(0.80 * P_S)
window_trap95 = trapped_window(0.95 * P_S)
assert 0.80 * P_S < q_onset < 0.95 * P_S
assert abs(window_trap80 - 2 * half) < TOL
assert abs(window_trap95 - 2 * 0.05 * P_S * NM_FIELD * T_F / EPS_F) < TOL

# Saturated loop with a Gaussian spread of coercive fields.
SPREAD = 0.2 * E_C


def spread_branch(shift):
    return brentq(lambda e: EPS_F * e - d_th
                  + P_S * math.erf((e - shift) / (math.sqrt(2) * SPREAD)), -5, 5)


window_spread = NM_FIELD * T_F * (spread_branch(E_C) - spread_branch(-E_C))
assert 0 < window_spread < 2 * half

# Ferroelectric field left at zero gate voltage after each write.
down_leg, up_leg = main_legs[1], main_legs[2]
rest_prog = float(np.interp(0.0, down_leg[::-1, 0], down_leg[::-1, 2]))
rest_erase = float(np.interp(0.0, up_leg[:, 0], up_leg[:, 2]))
write_field_pos = main_legs[0][-1, 3] / EPS_IL
write_field_neg = down_leg[-1, 3] / EPS_IL


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("ferroelectric thickness", T_F, "nm", ".1f")
show("coercive field", E_C, "MV/cm", ".2f")
show("switchable polarization P_s", P_S, "uC/cm2", ".1f")
show("ferroelectric relative permittivity", EPS_F / EPS0, "(none)", ".1f")
show("SiO2 interlayer thickness", T_IL, "nm", ".1f")
show("SiO2 relative permittivity", EPS_IL / EPS0, "(none)", ".1f")
show("silicon relative permittivity", EPS_SI / EPS0, "(none)", ".1f")
show("acceptor density", N_A, "cm^-3", ".1e")
show("intrinsic density (rough)", N_I, "cm^-3", ".1e")
show("temperature", T, "K", ".0f")
show("flat-band voltage", V_FB, "V", ".1f")
show("number of domains", N_DOMAINS, "(none)", "d")
show("test tolerance on voltages", 1000 * TOL, "mV", ".1f")
show("threshold surface potential", psi_th, "V")
show("threshold displacement D_th", d_th, "uC/cm2")
show("interlayer voltage at threshold", v_il_th, "V")
show("background displacement eps*E_c", EPS_F * E_C, "uC/cm2")
show("E_c times thickness", half, "V")
show("formula, low threshold", v_mid - half, "V")
show("formula, high threshold", v_mid + half, "V")
show("formula, window 2*E_c*t", 2 * half, "V")
show("sweep amplitude, main case", V_WRITE, "V", ".1f")
show("domain sweep, low threshold", vt_low, "V")
show("domain sweep, high threshold", vt_high, "V")
show("domain sweep, window", window, "V")
show("window, 5 nm ferroelectric", window_5nm, "V")
show("window, no interlayer", window_no_il, "V")
show("window, acceptors 1e18 cm^-3", window_doped, "V")
show("window, P_s = 1 uC/cm2", window_weak, "V")
show("mixed history, lowest threshold", vt_history.min(), "V")
show("mixed history, highest threshold", vt_history.max(), "V")
show("interlayer field at +4 V write", write_field_pos, "MV/cm", ".1f")
show("interlayer field at -4 V write", write_field_neg, "MV/cm", ".1f")
show("write displacement for full window", d_need, "uC/cm2")
show("its interlayer field", d_need / EPS_IL, "MV/cm", ".1f")
show("its positive gate voltage", v_need, "V", ".2f")
show("SiO2 breakdown field (rough)", E_BREAK, "MV/cm", ".0f")
show("displacement at breakdown", d_break, "uC/cm2")
show("gate voltage at breakdown, positive", v_break_max, "V", ".2f")
show("gate voltage at breakdown, negative", v_break_min, "V", ".2f")
show("formula, breakdown-limited window", limited_formula(d_break), "V")
show("domain sweep, breakdown-limited window", window_break, "V")
show("trapped charge where window shrinks", q_onset, "uC/cm2", ".2f")
show("same as number density", q_onset * 1e-6 / q, "cm^-2", ".2e")
show("window, 80 % of P_s trapped", window_trap80, "V")
show("window, 95 % of P_s trapped", window_trap95, "V")
show("window, 20 % coercive-field spread, saturated loop", window_spread, "V")
show("field at 0 V after positive write", rest_prog, "MV/cm")
show("field at 0 V after negative write", rest_erase, "MV/cm")
print("all tests passed")
```

It prints:

```
ferroelectric thickness: 10.0 nm
coercive field: 1.00 MV/cm
switchable polarization P_s: 20.0 uC/cm2
ferroelectric relative permittivity: 30.0 (none)
SiO2 interlayer thickness: 1.0 nm
SiO2 relative permittivity: 3.9 (none)
silicon relative permittivity: 11.7 (none)
acceptor density: 1.0e+17 cm^-3
intrinsic density (rough): 1.0e+10 cm^-3
temperature: 300 K
flat-band voltage: 0.0 V
number of domains: 10000 (none)
test tolerance on voltages: 6.0 mV
threshold surface potential: 0.833 V
threshold displacement D_th: 0.166 uC/cm2
interlayer voltage at threshold: 0.048 V
background displacement eps*E_c: 2.656 uC/cm2
E_c times thickness: 1.000 V
formula, low threshold: -0.118 V
formula, high threshold: 1.882 V
formula, window 2*E_c*t: 2.000 V
sweep amplitude, main case: 4.0 V
domain sweep, low threshold: -0.117 V
domain sweep, high threshold: 1.881 V
domain sweep, window: 1.998 V
window, 5 nm ferroelectric: 0.999 V
window, no interlayer: 1.998 V
window, acceptors 1e18 cm^-3: 1.999 V
window, P_s = 1 uC/cm2: 0.753 V
mixed history, lowest threshold: -0.117 V
mixed history, highest threshold: 1.881 V
interlayer field at +4 V write: 18.9 MV/cm
interlayer field at -4 V write: -27.0 MV/cm
write displacement for full window: 5.479 uC/cm2
its interlayer field: 15.9 MV/cm
its positive gate voltage: 3.69 V
SiO2 breakdown field (rough): 10 MV/cm
displacement at breakdown: 3.453 uC/cm2
gate voltage at breakdown, positive: 3.08 V
gate voltage at breakdown, negative: -2.25 V
formula, breakdown-limited window: 0.600 V
domain sweep, breakdown-limited window: 0.602 V
trapped charge where window shrinks: 17.18 uC/cm2
same as number density: 1.07e+14 cm^-2
window, 80 % of P_s trapped: 1.998 V
window, 95 % of P_s trapped: 0.753 V
window, 20 % coercive-field spread, saturated loop: 1.935 V
field at 0 V after positive write: -0.999 MV/cm
field at 0 V after negative write: 1.000 MV/cm
all tests passed
```
